# Why does the chain-growth probability rise with carbon number when alkenes readsorb?

**Question.** I am modelling hydrocarbon chain growth on a Co/SiO₂ catalyst whose pores are filled with liquid wax. A growing chain can leave the metal as an alkane or as an alkene, and the alkene can readsorb and grow again before it escapes from the pore. The diffusivity in the wax falls with carbon number $n$ as $e^{-sn}$, with $s$ = 0.3. How do I derive the growth probability $\alpha_n$, the product yields and the alkene/alkane ratio as functions of $n$?

---

**Answer.** Readsorption cancels part of the alkene termination. The part that remains depends on how fast an alkene of length $n$ escapes, so the net termination depends on $n$ even if every surface rate constant is the same for all chains. The derivation needs two balances for each carbon number: one for the bound chains and one for the dissolved alkene.

## 1. Premises and notation

Let $S_n$ be the amount of bound growing chains with $n$ carbon atoms, and $A_n$ the amount of dissolved alkene with $n$ carbon atoms in the wax around the cobalt. Both are in moles, so every rate constant below has the unit 1/s. The premises are these.

1. **Steady, uniform surface conditions.** Temperature, reactant supply and vacant sites are constant in time and the same throughout the cobalt-bearing zone. Their effects are absorbed into first-order rate constants.
2. **Growth by one carbon.** A bound chain passes from $n$ to $n+1$ with rate constant $k_g$. Bound chains do not shrink.
3. **Two terminations.** A bound chain with $n\ge 2$ leaves as an alkane with rate constant $k_H$ or as an alkene with rate constant $k_O$.
4. **Readsorption without loss of identity.** A dissolved alkene readsorbs with rate constant $k_r$ and becomes a bound growing chain of the same $n$. It has no other reaction. Alkanes do not readsorb.
5. **Length-independent surface chemistry.** The constants $k_g$, $k_H$, $k_O$ and $k_r$ are positive and do not depend on $n$ for $n\ge2$.
6. **Removal through wax.** The wax in the cobalt-bearing zone has uniform composition. Dissolved alkene leaves it through a cobalt-free, wax-filled pore section, and the concentration at the outer end is held at zero.

Chains enter the scheme at $n=2$ with the steady molar rate $J=k_gS_1$. Methane is a product of the $n=1$ species and lies outside the yields counted here.

Define the termination-to-growth ratios

$$
b_H=\frac{k_H}{k_g},\qquad b_O=\frac{k_O}{k_g}.
$$

## 2. The removal constant

Let the cobalt-bearing zone have depth $w$, and let the cobalt-free section have length $\ell$ and the same open cross-section $a$. In the cobalt-free section nothing reacts, so the steady diffusion equation is $D_n\,c''(x)=0$. Its solution with $c(0)=c_n$ and $c(\ell)=0$ is

$$
c(x)=c_n\left(1-\frac{x}{\ell}\right).
$$

Fick's law then gives the outward molar rate

$$
-aD_n\frac{dc}{dx}=\frac{aD_nc_n}{\ell}.
$$

The zone holds $A_n=a\,w\,c_n$, because its composition is uniform. Dividing the outward rate by $A_n$ gives the removal constant

$$
k_{\rm out}(n)=\frac{D_n}{w\ell}.
$$

The geometry is common to all chain lengths, so $k_{\rm out}(n)$ inherits the length dependence of the diffusivity.

## 3. Balance on the dissolved alkene

Dissolved alkene is produced by termination, and consumed by readsorption and removal:

$$
\frac{dA_n}{dt}=k_OS_n-k_rA_n-k_{\rm out}(n)A_n .
$$

At steady state the left side is zero, hence

$$
A_n=\frac{k_OS_n}{k_r+k_{\rm out}(n)} .
$$

The alkene that counts as product is the part that escapes. Its rate is

$$
k_{\rm out}(n)A_n=\frac{k_OS_n}{1+\kappa_n},
\qquad
\kappa_n=\frac{k_r}{k_{\rm out}(n)} .
$$

Here $\kappa_n$ compares readsorption with removal. A fraction $1/(1+\kappa_n)$ of the alkene released by the metal escapes, and the fraction $\kappa_n/(1+\kappa_n)$ returns.

## 4. Balance on the bound chains

Bound chains of length $n$ are supplied by growth from $n-1$ and by readsorption. They are lost by growth and by both terminations:

$$
\frac{dS_n}{dt}=k_gS_{n-1}+k_rA_n-(k_g+k_H+k_O)S_n .
$$

At steady state this becomes

$$
k_gS_{n-1}=(k_g+k_H)S_n+\left(k_OS_n-k_rA_n\right).
$$

The bracket is the alkene release minus the alkene return. By the steady alkene balance it equals $k_{\rm out}(n)A_n$, which Section 3 expressed through $S_n$. Therefore

$$
k_gS_{n-1}=\left(k_g+k_H+\frac{k_O}{1+\kappa_n}\right)S_n .
$$

Division by $k_g$ gives $S_{n-1}=(1+b_n)S_n$, with the **net termination ratio**

$$
\boxed{\,b_n=b_H+\frac{b_O}{1+k_r/k_{\rm out}(n)}\,}
$$

The growth probability is the fraction of chains arriving at length $n$ from $n-1$ that eventually pass to $n+1$. The arrival rate is $k_gS_{n-1}$ and the onward rate is $k_gS_n$, so

$$
\boxed{\,\alpha_n=\frac{S_n}{S_{n-1}}=\frac{1}{1+b_n}\,}
$$

Readsorbed chains are not counted as new arrivals in this definition. They are chains of length $n$ getting another chance to grow.

## 5. The same probability from repeated visits

The growth probability can also be found by following one chain. During a single stay on the metal at length $n$, competing first-order steps give the probability of growth

$$
g=\frac{k_g}{k_g+k_H+k_O}=\frac{1}{1+b_H+b_O}.
$$

The stay ends in alkene release with probability $b_Og$. The released alkene returns with probability $p_n=\kappa_n/(1+\kappa_n)$. A chain that grows after $m$ returns has completed $m$ release-and-return cycles and then one growth step. Summing over $m$ gives

$$
\alpha_n=\sum_{m=0}^{\infty}g\,(b_Ogp_n)^m
=\frac{g}{1-b_Ogp_n}.
$$

The geometric series converges because $b_Og<1$ and $p_n<1$. Dividing numerator and denominator by $g$ yields

$$
\alpha_n=\frac{1}{1+b_H+b_O(1-p_n)}
=\frac{1}{1+b_H+b_O/(1+\kappa_n)},
$$

which agrees with the result of the balances.

## 6. Product yields

Repeated use of $S_j=\alpha_jS_{j-1}$ from $j=2$ up to $j=n$ gives

$$
S_n=S_1P_n,\qquad P_n=\prod_{j=2}^{n}\alpha_j,\qquad P_1=1 .
$$

The molar production rate at carbon number $n$ is the sum of the alkane rate and the escaping alkene rate:

$$
r_n=k_HS_n+\frac{k_OS_n}{1+\kappa_n}=k_gb_nS_n .
$$

With $J=k_gS_1$, the yield per chain entering at $n=2$ is

$$
\boxed{\,y_n=\frac{r_n}{J}=b_n\prod_{j=2}^{n}\alpha_j\,}
$$

The normalisation follows from $b_n\alpha_n=1-\alpha_n$, which turns the yield into a difference:

$$
y_n=P_{n-1}(1-\alpha_n)=P_{n-1}-P_n .
$$

The sum telescopes:

$$
\sum_{n=2}^{N}y_n=1-P_N .
$$

Since $b_n> b_H>0$, each $\alpha_j$ is less than $1/(1+b_H)$, and $P_N$ tends to zero as $N\to\infty$. The $y_n$ therefore sum to one and are mole fractions among the products with $n\ge2$. The quantity $P_N$ is the fraction of entering chains that grow beyond length $N$.

## 7. Alkene/alkane ratio

Dividing the escaping alkene rate by the alkane rate removes $S_n$:

$$
\boxed{\,\frac{\text{alkene}_n}{\text{alkane}_n}
=\frac{k_OS_n/(1+\kappa_n)}{k_HS_n}
=\frac{b_O}{b_H\,[1+k_r/k_{\rm out}(n)]}\,}
$$

The ratio falls as $\kappa_n$ grows. The alkene is not hydrogenated while dissolved: it returns to the metal, where the chain can grow or leave as an alkane.

## 8. Effect of the falling diffusivity

For $D_n\propto e^{-sn}$ with $s>0$, Section 2 gives

$$
k_{\rm out}(n)=k_{\rm out}(2)\,e^{-s(n-2)},
\qquad
\kappa_n=\kappa_2\,e^{s(n-2)} .
$$

Thus $\kappa_n$ increases with $n$, $b_n$ decreases, and $\alpha_n$ increases. Two limits bound the growth probability:

$$
\alpha_{\rm low}=\frac{1}{1+b_H+b_O}\quad(\kappa_n\to0),
\qquad
\alpha_\infty=\frac{1}{1+b_H}\quad(\kappa_n\to\infty).
$$

The lower value describes growth without readsorption. The upper value is approached as $n\to\infty$, when the escaping fraction of alkene tends to zero and alkane formation is the remaining net termination. The distance from the upper limit follows by subtracting the two fractions:

$$
\alpha_\infty-\alpha_n=\frac{b_n-b_H}{(1+b_H)(1+b_n)}
=\alpha_\infty\alpha_n\frac{b_O}{1+\kappa_n}.
$$

It is positive at every finite $n$, so $\alpha_n$ approaches $\alpha_\infty$ from below.

The changeover is centred where readsorption and removal are equally fast. Setting $\kappa_n=1$ and taking the logarithm gives

$$
n_*=2+\frac1s\ln\frac{k_{\rm out}(2)}{k_r}.
$$

At this length, treated as a continuous variable, half of the released alkene escapes.

The ratio of successive yields is a different quantity from the growth probability:

$$
\frac{y_{n+1}}{y_n}=\alpha_{n+1}\frac{b_{n+1}}{b_n}<\alpha_{n+1}.
$$

The inequality holds because $b_n$ decreases with $n$. The local slope of a plot of $\ln y_n$ against $n$ therefore gives a value below $\alpha_{n+1}$. As $n\to\infty$, $b_{n+1}/b_n\to1$ and the yield ratio also tends to $\alpha_\infty$.

## 9. Numerical illustration: a model Co/SiO₂ pore filled with wax

Take the stated decay constant $s$ = 0.3 per carbon atom. All other inputs are assumed model parameters:

- termination ratios $b_H$ = 0.05 and $b_O$ = 0.25;
- diffusivity of the $n=2$ alkene in wax, $D_2$ = 10⁻⁹ m²/s;
- depth of the cobalt-bearing zone, $w$ = 1 µm;
- length of the cobalt-free section, $\ell$ = 100 µm;
- readsorption constant $k_r$ = 1 s⁻¹.

The removal constant at $n=2$ is $k_{\rm out}(2)=D_2/(w\ell)$ = 10.0 s⁻¹, so $\kappa_2$ = 0.100. The formulas then give:

| $n$ | $\kappa_n$ | $b_n$ | $\alpha_n$ | alkene/alkane | $y_n$ |
|---:|---:|---:|---:|---:|---:|
| 2 | 0.100 | 0.277 | 0.783 | 4.55 | 0.217 |
| 5 | 0.246 | 0.251 | 0.800 | 4.01 | 0.0979 |
| 10 | 1.10 | 0.169 | 0.855 | 2.38 | 0.0261 |
| 20 | 22.1 | 0.0608 | 0.943 | 0.216 | 0.00380 |

The growth probability rises from 0.783 at $n=2$ to 0.943 at $n=20$, towards the limit $\alpha_\infty$ = 0.952. Without readsorption it would be 0.769 at every length. The changeover lies at $n_*$ = 9.68, so $n=10$ is the first whole carbon number at which readsorption is faster than removal.

The yields show why their slope must be read with care: $y_{11}/y_{10}$ = 0.774, whereas $\alpha_{11}$ = 0.869.

The fraction of entering chains that grow beyond $n=20$ is $P_{20}$ = 0.0625. Without readsorption the same fraction would be $\alpha_{\rm low}^{19}$ = 0.00684. In this model, readsorption multiplies the supply of chains longer than 20 carbon atoms by 9.14.